# Band-Filling Index Change Below a Direct Gap: Formula and Sign

Electrons and holes injected into a direct-gap semiconductor occupy states that interband absorption would otherwise use. The absorption lost above the gap changes the refractive index at photon energies below it, where the crystal is transparent. This problem derives that index change, determines its sign, and applies the result to a phase shifter at 1550 nm.

**Model.** The conduction band has mass $m_e$. The valence bands $j$ (heavy and light) have masses $m_j$. All are parabolic and isotropic, and the gap is $E_g$. Optical transitions conserve $\mathbf k$, with a momentum matrix element independent of $k$. The reference state has full valence bands and an empty conduction band. Adding carriers changes the occupancies and leaves the bands fixed; part (g) estimates what this leaves out. Fields vary as $e^{-i\omega t}$, $E=\hbar\omega$ is the photon energy, and densities include spin.

## (a) How does a change of absorption fix a change of index?

**Solution.** Let the complex index be $n+i\kappa$. In a passive medium, causality makes $g(E)=n+i\kappa-1$ analytic in the upper half of the complex $E$ plane, and it vanishes at large $|E|$. Closing a contour there and passing around the pole on the real axis gives

$$P\int_{-\infty}^{\infty}\frac{g(E')}{E'-E}\,dE'=i\pi g(E).$$

The imaginary part of this equation is

$$n(E)-1=\frac1\pi P\int_{-\infty}^{\infty}\frac{\kappa(E')}{E'-E}\,dE'.$$

Since $\kappa$ is odd in $E'$, the negative half-axis contributes $\kappa(E')/(E'+E)$ to an integral over positive energies. The two fractions add to $2E'\kappa/(E'^2-E^2)$. Intensity decays with the coefficient $\alpha=2\omega\kappa/c=2E\kappa/(\hbar c)$, so $E'\kappa=\hbar c\,\alpha/2$ and

$$n(E)-1=\frac{\hbar c}{\pi}P\int_0^\infty\frac{\alpha(E')}{E'^2-E^2}\,dE'.$$

For the change caused by carriers, the permittivity $\varepsilon=\varepsilon'+i\varepsilon''$ is the safer quantity, because the microscopic transition rate determines $\varepsilon''$ directly. The same contour argument gives

$$\Delta\varepsilon'(E)=\frac2\pi P\int_0^\infty\frac{E'\,\Delta\varepsilon''(E')}{E'^2-E^2}\,dE'.$$

Let $n_r$ be the index without carriers at the energy of interest. Using this fixed $n_r$ to convert between $\alpha$ and $\varepsilon''$, we have $\varepsilon''=\hbar c\,n_r\alpha/E'$. To first order $\Delta n=\Delta\varepsilon'/(2n_r)$, so

$$\Delta n(E)=\frac{\hbar c}{\pi}P\int_0^\infty\frac{\Delta\alpha(E')}{E'^2-E^2}\,dE'. \tag{1}$$

The sign does not depend on this linearization. Below the gap the interband $\varepsilon$ is real and the new index is $\sqrt{n_r^2+\Delta\varepsilon'}$. As long as the root is real, it is smaller than $n_r$ whenever $\Delta\varepsilon'<0$.

## (b) What is the absorption without carriers?

**Solution.** A field $F\cos\omega t$ has a vector potential of amplitude $F/\omega$. The coupling $(e/m_0)\mathbf A\cdot\mathbf p$ therefore has an absorbing part of strength $eF|p|/(2m_0\omega)$, where $p$ is the interband matrix element of momentum along the field. If $\rho_j$ is the density of vertical transitions per volume and energy, the golden rule gives the rate

$$W_j=\frac{2\pi}{\hbar}\,\frac{e^2F^2|p|^2}{4m_0^2\omega^2}\,\rho_j .$$

Dividing the absorbed power $\hbar\omega W_j$ by the intensity $n_rc\varepsilon_0F^2/2$ gives

$$\alpha_{0j}(E)=\frac{\pi e^2\hbar|p|^2}{n_rc\,\varepsilon_0m_0^2E}\,\rho_j(E). \tag{2}$$

A vertical transition at $k$ has energy

$$E=E_g+\frac{\hbar^2k^2}{2m_e}+\frac{\hbar^2k^2}{2m_j}=E_g+\frac{\hbar^2k^2}{2m_{r,j}},\qquad m_{r,j}=\frac{m_em_j}{m_e+m_j}.$$

With two spins there are $k^2dk/\pi^2$ transitions per volume in $dk$. Put $x=E-E_g$, so $k=(2m_{r,j}x/\hbar^2)^{1/2}$ and $k^2dk=\tfrac12(2m_{r,j}/\hbar^2)^{3/2}\sqrt x\,dx$. Hence

$$\rho_j=\frac1{2\pi^2}\left(\frac{2m_{r,j}}{\hbar^2}\right)^{3/2}\sqrt{E-E_g}.$$

It remains to average $|p|^2$. The conduction state is $s$-like and the valence states are built from $X,Y,Z$ orbitals. Let $P_0$ be the size of the $S$–$X$ momentum element and define the Kane energy $E_P=2P_0^2/m_0$. Take $\mathbf k$ along $z$ and the field at angle $\theta$ to it.

- A heavy-hole state $(X\pm iY)/\sqrt2$ has strength $\tfrac12P_0^2\sin^2\theta$.
- A light-hole state has weight $2/3$ in $Z$ and weight $1/3$ in $(X\pm iY)/\sqrt2$ with the opposite spin. Opposite spins do not interfere, so the strength is $P_0^2(\tfrac23\cos^2\theta+\tfrac16\sin^2\theta)$.

Over all directions $\cos^2\theta$ averages to $1/3$ and $\sin^2\theta$ to $2/3$. Both strengths average to $P_0^2/3$, so $|p|^2=m_0E_P/6$ for each band.

## (c) How do carriers change the absorption, and what index change follows?

**Solution.** Let $f_v$ and $f_c$ be the electron occupancies of the two states joined by a transition. Absorption needs a filled lower state and an empty upper one; stimulated emission needs the reverse. The net rate is proportional to

$$f_v(1-f_c)-f_c(1-f_v)=f_v-f_c=1-f_e-f_{h,j},$$

where $f_e=f_c$ and $f_{h,j}=1-f_v$ are the electron and hole occupancies. Therefore

$$\Delta\alpha=-\sum_j\alpha_{0j}(f_e+f_{h,j})\le0. \tag{3}$$

This remains true under gain, when $f_e+f_{h,j}>1$ and the total absorption is itself negative.

The occupancies belong to the carriers at the $k$ of the transition. Their energies inside the bands are

$$\frac{\hbar^2k^2}{2m_e}=\frac{m_{r,j}}{m_e}(E'-E_g),\qquad \frac{\hbar^2k^2}{2m_j}=\frac{m_{r,j}}{m_j}(E'-E_g).$$

In quasi-equilibrium, $f_e$ and $f_{h,j}$ are Fermi functions of these energies, with separate Fermi levels for electrons and holes. Inserting (3) in (1) gives

$$\Delta n(E)=-\frac{\hbar c}{\pi}\sum_jP\int_{E_g}^\infty\frac{\alpha_{0j}(E')\,[f_e+f_{h,j}]}{E'^2-E^2}\,dE'. \tag{4}$$

## (d) Prove that $\Delta n<0$ at all photon energies below the gap. What happens at the gap and above it?

**Solution.** Take $0\le E<E_g$. Every $E'$ in (4) satisfies $E'\ge E_g>E$, so the denominator is positive and there is no pole. Both $\alpha_{0j}$ and the occupancies are non-negative. When carriers are present, the product is positive over a finite range of energies. The integral is then strictly positive, and the minus sign gives $\Delta n<0$.

The integral is also finite. At high energy $\alpha_{0j}$ falls as $E'^{-1/2}$ and the kernel as $E'^{-2}$, so it converges even without help from the occupancies.

The size of $\Delta n$ grows with $E$: if $E_1<E_2<E_g$, then $1/(E'^2-E_2^2)>1/(E'^2-E_1^2)$ at every $E'$ in the integral. The proof uses no special form of the occupancies. It also compares two carrier states, provided $f_e+f_{h,j}$ is nowhere smaller in the second and is larger over some range.

**At the gap.** With $E=E_g$ the integrand near the edge behaves as $\sqrt x/x=x^{-1/2}$, which is integrable, so $\Delta n$ stays finite. Its slope does not. Write $\delta=E_g-E$. The denominator is close to $2E_g(x+\delta)$ near the edge, and differentiating with respect to $E$ produces

$$\int_0^\infty\frac{\sqrt x}{(x+\delta)^2}\,dx=\frac{\pi}{2\sqrt\delta}.$$

If the edge states are occupied, the curve therefore steepens as $(E_g-E)^{-1/2}$. This belongs to a sharp band edge; broadening would round it.

**Above the gap.** The proof fails because blocked transitions with $E'<E$ enter (4) with a negative denominator and raise the index. For the example of part (g), with $E_g=1.35$ eV, $\Delta n$ passes through zero at 1.40 eV, about 50 meV above the gap, and equals $+3.8\times10^{-3}$ at 1.65 eV.

## (e) Bound the index change by the carrier densities alone

**Solution.** Insert (2) in (4), with $|p|^2=m_0E_P/6$:

$$\Delta n=-\frac{e^2\hbar^2E_P}{6n_r\varepsilon_0m_0}\sum_j\int_{E_g}^\infty\frac{\rho_j\,(f_e+f_{h,j})}{E'(E'^2-E^2)}\,dE'. \tag{5}$$

Because $\rho_j\,dE'=k^2dk/\pi^2$ is a count of $k$ states with spin,

$$\int\rho_jf_e\,dE'=N,\qquad \sum_j\int\rho_jf_{h,j}\,dE'=P .$$

Here $N$ and $P$ are the electron and hole densities. Each electron blocks one transition from the heavy band and one from the light band, while each hole blocks one transition in its own band. The total is $2N+P$. The factor $1/[E'(E'^2-E^2)]$ decreases with $E'$, so it is largest at the edge, and

$$|\Delta n|<\frac{e^2\hbar^2E_P}{6n_r\varepsilon_0m_0}\;\frac{2N+P}{E_g(E_g^2-E^2)}. \tag{6}$$

The bound is approached when all carriers sit close to the band edges. With the parameters of part (g), but at 5 K and $N=P=10^{13}$ cm$^{-3}$, the full integral reaches 0.993 of it.

## (f) Obtain the same index change without Kramers-Kronig integration

**Solution.** At each $k$, the valence and conduction states form a two-level system of spacing $E_k$ and dipole $d$, with coupling $V=-dF\cos\omega t$. To first order in the field, the off-diagonal element of the density matrix obeys

$$i\hbar\,\dot\rho_{cv}=E_k\rho_{cv}+V(f_v-f_c).$$

Try $\rho_{cv}=ae^{-i\omega t}+be^{i\omega t}$. Matching the two exponentials gives

$$a=\frac{dF(f_v-f_c)}{2(E_k-E)},\qquad b=\frac{dF(f_v-f_c)}{2(E_k+E)}.$$

The induced dipole $2d\,\mathrm{Re}\,\rho_{cv}$ is then

$$\frac{2d^2E_k}{E_k^2-E^2}\,(f_v-f_c)\,F\cos\omega t. \tag{7}$$

From $p=im_0[H,x]/\hbar$ it follows that $|p|=m_0E_k|x_{cv}|/\hbar$, so $d=e\hbar|p|/(m_0E_k)$. Carriers change $f_v-f_c$ by $-(f_e+f_{h,j})$. Summing (7) over $k$ and dividing by $\varepsilon_0F$ gives

$$\Delta\varepsilon'=-\frac{2e^2\hbar^2|p|^2}{\varepsilon_0m_0^2}\sum_j\int\frac{k^2dk}{\pi^2}\,\frac{f_e+f_{h,j}}{E_k(E_k^2-E^2)}.$$

Division by $2n_r$ reproduces (5). This also shows the physical origin of the sign. Driven below its resonance, an unexcited two-level system polarizes in phase with the field and raises the index; blocking removes part of that contribution.

Two numerical tests support this route. A density matrix with spacing 1.5 eV, driven at 0.8 eV and propagated in time, followed (7) within 0.2% for $(f_v,f_c)=(1,0)$, $(0.7,0.4)$ and the inverted case $(0.2,0.9)$. For the crystal below, the sum over $k$ agreed with (4) within one part in $10^4$ at 0, 0.80 and 1.20 eV.

## (g) Evaluate the result for an InP-like phase shifter, and size what the model omits

**Solution.** Take $E_g=1.35$ eV, $E_P=20$ eV, $n_r=3.2$, and masses 0.08, 0.60 and 0.12 $m_0$ for electrons, heavy holes and light holes. These are rough typical values for InP. The device is at 300 K with $N=P=10^{18}$ cm$^{-3}$ injected. At 1550 nm the photon energy is 0.80 eV.

**Blocked absorption.** At 1.45 eV the heavy-hole transitions would absorb 6371 cm$^{-1}$. Their occupancies are $f_e=0.0963$ and $f_h=0.0488$, so carriers remove $6371\times0.1451\approx924$ cm$^{-1}$. Both bands together lose 1846 cm$^{-1}$.

**Index change.** Equation (4) gives

$$\Delta n=-1.49\times10^{-3}\ (\text{electrons})-0.48\times10^{-3}\ (\text{holes})=-1.97\times10^{-3}.$$

The bound (6) is $2.70\times10^{-3}$, of which two thirds ($1.80\times10^{-3}$) belongs to electrons and one third ($0.90\times10^{-3}$) to holes. Holes fall further below their share because of where they block. A hole of energy $\epsilon$ blocks a transition at $(m_j/m_{r,j})\epsilon$ above the gap. For heavy holes this factor is $0.60/0.0706=8.5$, whereas for electrons paired with the heavy band it is $0.08/0.0706=1.13$. Heavy holes thus block far above the gap, where the kernel is weaker.

With the mode wholly inside the active material, a phase shift of $\pi$ needs

$$L=\frac{\lambda}{2|\Delta n|}=\frac{1550\ \text{nm}}{2\times1.968\times10^{-3}}\approx394\ \mu\text{m}$$

from band filling alone.

**Dependence on photon energy and density.** At fixed density, $\Delta n$ runs from $-1.4\times10^{-3}$ at zero photon energy to $-8.9\times10^{-3}$ at 1.30 eV and $-3.1\times10^{-2}$ at the gap. The last step shows the steepening found in part (d). At 1550 nm, $10^{16}$ cm$^{-3}$ gives $-2.04\times10^{-5}$ and $5\times10^{18}$ cm$^{-3}$ gives $-8.78\times10^{-3}$. Per carrier, the second is 14% smaller: filling the bands pushes added carriers to higher energies, while the count of blocked transitions per carrier stays fixed.

**Free-carrier response.** A free charge obeying $m\ddot x=-eF\cos\omega t$ moves so as to oppose the polarization of the crystal. Its contribution is $\Delta\varepsilon'=-e^2N/(\varepsilon_0m\omega^2)$. Summed over electrons and both kinds of hole, and divided by $2n_r$, this gives $\Delta n=-4.95\times10^{-3}$, 2.5 times the band-filling term. Holes also respond through transitions between the heavy and light bands, which this sum leaves out. Most of these lie well below 0.80 eV, so they lower the index further, by roughly $1\times10^{-3}$ for the parabolic bands used here.

**Gap shrinkage.** A slowly varying potential $\phi$ shifts the local carrier densities and so creates a charge density $-e^2\phi\,(\partial N/\partial\mu_e+\partial P/\partial\mu_h)$, where $\mu_e$ and $\mu_h$ are the two Fermi levels, each measured into its own band. Poisson's equation then reads $\nabla^2\phi=q^2\phi$ away from the source, with
$$q^2=\frac{e^2}{\varepsilon_0\varepsilon_s}\left(\frac{\partial N}{\partial\mu_e}+\frac{\partial P}{\partial\mu_h}\right)$$
and $\varepsilon_s$ the static relative permittivity. Carriers thus screen the Coulomb interaction over a length $1/q$, here 3.3 nm. The screening cloud changes the potential at a charge by $e(e^{-qr}-1)/(4\pi\varepsilon_0\varepsilon_sr)$, which tends in size to $eq/(4\pi\varepsilon_0\varepsilon_s)$ as $r\to0$. Because the cloud is induced in proportion to the charge itself, only half of the corresponding energy counts. It lowers each of the electron and hole energies, so the gap shrinks by $e^2q/(4\pi\varepsilon_0\varepsilon_s)\approx35$ meV for a static permittivity $\varepsilon_s=12.5$. Shifting all transitions rigidly by this amount, at fixed occupancies and momentum matrix element, gives $\Delta n=+3.7\times10^{-3}$. This is a rough estimate: it omits exchange and applies one shift to all $k$. Linear screening is outside its range here, since a sphere of radius $1/q$ holds only about 0.3 carriers and the shift is 1.3 times $k_BT$. More than half of the index change comes from transitions over 0.5 eV above the gap and a third from over 1 eV, where parabolic bands describe InP poorly. The integral is cut about 12 eV above the gap; removing the cut raises it from $3.69\times10^{-3}$ to $3.71\times10^{-3}$. It also depends on which matrix element stays fixed. If the dipole $d$ does, (7) makes each transition contribute in proportion to $E_k/(E_k^2-E^2)$, which varies more slowly with $E_k$ than $1/[E_k(E_k^2-E^2)]$, and the index change is less than half as large.

It nevertheless limits what has been proved. With the momentum element fixed, filling and shrinkage together give $(-1.97+3.69)\times10^{-3}=+1.7\times10^{-3}$; with the dipole fixed, the sum is slightly negative. The proof in part (d) therefore holds for fixed bands, and this estimate does not settle the sign of the interband change once the bands move. Adding the free-carrier term to the first of these sums gives $-3.2\times10^{-3}$. These sums treat the pairs as free; the next paragraph shows that the same screening produces a second term that offsets most of the shrinkage term.

**Coulomb attraction.** Attraction between electron and hole multiplies the continuum absorption by $z/(1-e^{-z})$, with $z=2\pi\sqrt{R/(E'-E_g)}$ and $R$ the exciton Rydberg. If carriers left this factor unchanged, the filling term would become $-4.9\times10^{-3}$, beyond the bound (6), which assumes free pairs. But carriers screen the attraction and change the factor from its carrier-free value $\gamma$ to some $\gamma'$. At fixed bands, the continuum absorption from band $j$ then changes by

$$\alpha_{0j}[\gamma'(1-f_e-f_{h,j})-\gamma]=-\alpha_{0j}[(\gamma-\gamma')+\gamma'(f_e+f_{h,j})].$$

Where $\gamma'<\gamma$, screening weakens the blocking term but also removes enhancement that the crystal had without carriers. Both parts then lower the absorption, and the sign proof survives for the continuum at fixed bands. For a statically screened potential $e^{-qr}/r$ this is the case near the edge at $10^{18}$ cm$^{-3}$, where $q$ times the heavy-hole exciton radius is 2.8. It is not general. Near $1$–$2\times10^{17}$ cm$^{-3}$ at 300 K that product passes 1.19, the last bound state dissolves into the continuum, and $\gamma'$ exceeds $\gamma$ close to the edge, so the proof does not apply there. The lost enhancement is tied to the gap shrinkage: at short range $e^{-qr}/r\approx1/r-q$, so the attraction weakens by $e^2q/(4\pi\varepsilon_0\varepsilon_s)$, the same energy by which the gap shrinks, and well above the edge the two changes of absorption cancel. At $10^{18}$ cm$^{-3}$ the lost continuum enhancement gives about $-3.5\times10^{-3}$ and the vanished exciton lines about $-1\times10^{-3}$, against $+3.7\times10^{-3}$ from the shift. Bound excitons absorb below the gap; including them would restrict the proof to energies below the lowest exciton line.

**Smaller corrections.** The comparisons below keep the other settings fixed, except that the last changes both temperature and gap.

- Electrons also block transitions from the split-off band, 0.11 eV deeper. This adds $-0.56\times10^{-3}$, or 28% of the filling term.
- A nonparabolic conduction band, with constant matrix element, changes the filling term by about 1%.
- Heavy-hole masses of 0.45 and 0.75 $m_0$, standing in for valence-band warping, give $-2.02\times10^{-3}$ and $-1.92\times10^{-3}$.
- At 350 K, with the gap lowered to 1.335 eV, the result is $-1.99\times10^{-3}$.

**Relation to a real device.** The wavelength and density are in the regime of InP-based carrier-injection phase shifters. Two simplifications concern the waveguide: the mode is only partly confined to the region with carriers, which lengthens the device, and a quaternary InGaAsP core has a smaller gap than InP, which strengthens the kernel in (4). The number also rests on fixed bands and uncorrelated electron-hole pairs. By the rough estimates above, letting the gap shrink moves the result by an amount comparable with its own size. Electron-hole attraction with a fixed enhancement factor would move it by more than its own size, and the loss of enhancement through screening is of similar size to the shrinkage term and opposite in sign. The value $-2\times10^{-3}$ is therefore the band-filling term of this model, and a prediction for a device needs the other terms as well. The numerical output below lists most of the values used here.

## Numbers as computed

```
gap 1.35 eV, Kane energy 20.0 eV, index 3.20
masses e, hh, lh: 0.08, 0.60, 0.12 m0
reduced masses hh, lh: 0.0706, 0.0480 m0
temperature 300 K, N = P = 1.0e+18 cm^-3
wavelength 1550 nm, photon energy 0.7999 eV
electron Fermi level above conduction edge: 30.4 meV
hole Fermi level, measured into valence band: -65.0 meV
heavy, light hole density: 9.179e+17, 8.210e+16 cm^-3
probe energy for absorption: 1.45 eV
alpha0 there, hh, lh: 6371, 3573 cm^-1
occupancies there (hh transition) fe, fh: 0.0963, 0.0488
blocked absorption there, both bands: -1846 cm^-1
dn at 1550 nm, electron part: -1.487e-03
dn at 1550 nm, hole part: -4.810e-04
dn at 1550 nm, band filling: -1.968e-03
dn without linearizing the root: -1.968e-03
edge bound on |dn|: 2.699e-03, |dn|/bound 0.729
|dn|/bound at 5 K and 1e13 cm^-3: 0.9931
length for pi phase, unit confinement: 394 um
dn at 0.00 eV: -1.359e-03
dn at 1.00 eV: -2.645e-03
dn at 1.20 eV: -4.676e-03
dn at 1.30 eV: -8.910e-03
dn at 1.35 eV: -3.134e-02
dn at 1.65 eV, above gap: 3.843e-03
zero of dn above gap at 1.3997 eV, 49.7 meV over gap
dn at 1550 nm, 1e+16 cm^-3: -2.036e-05
dn at 1550 nm, 1e+17 cm^-3: -2.030e-04
dn at 1550 nm, 5e+18 cm^-3: -8.778e-03
Left out of the model, at 1550 nm:
free-carrier plasma dn: -4.954e-03
screening length 3.34 nm, gap shrinkage 34.5 meV
gap shrinkage dn: 3.694e-03
filling + plasma + shrinkage dn: -3.228e-03
split-off energy 0.11 eV, mass 0.20 m0, extra dn: -5.563e-04
nonparabolicity 0.627 1/eV, filling dn becomes -1.986e-03
static permittivity 12.5, unscreened Coulomb: dn -4.933e-03
heavy-hole mass 0.45 m0: dn -2.019e-03
heavy-hole mass 0.75 m0: dn -1.924e-03
350 K, gap 1.335 eV: dn -1.987e-03
```
